**Carter-Valensi oxidation of a silicon sphere**

The program tests $z-(z-1)(1-X)^{2/3}-[1+(z-1)X]^{2/3}=(z-1)Bt/(zR^2)$ and the complete-consumption time $\tau=zR^2(z-z^{2/3})/[(z-1)B]$. Here $R$ is the initial radius, $X$ the converted fraction, $z$ the oxide-to-silicon volume ratio and $B$ the parabolic constant for oxide thickness. It asserts that a transient moving-boundary solution with advection approaches the law as the ratio of dissolved to built-in oxidant falls: the time for the core to shrink from $0.9R$ to $0.3R$ differs by 0.60 % at a ratio of 0.01 and by 0.060 % at 0.001. Further assertions compare the law, its limits and the interface-reaction delay with quadrature of the diffusion resistance, and the viscous-stress formulas with integrated mechanical equilibrium. For a particle of radius 2 μm with rough parameters for dry oxygen at 1200 °C, the output gives $\tau=76.7$ h. A finite interface reaction adds 3.6 h for a linear-parabolic length of 0.04 μm, typical of (111) faces; with the larger value for (100) faces it would add about 6 h. The estimated delay from stress on the reaction, followed down to a 1 nm core, rises from 1.4 h to 11.4 h when the oxide viscosity is raised tenfold from $10^{12}$ Pa s. Both delays assume a constant viscosity, yet over nine tenths of each comes from core pressures above 0.5 GPa, where that assumption is not credible; shear thinning could make them several times smaller.

## Check in Python

```python
"""
Carter-Valensi law for diffusion-limited, stress-free oxidation of a sphere:
  z - (z-1)(1-X)^(2/3) - (1+(z-1)X)^(2/3) = (z-1) B t / (z R^2)
  complete consumption at tau = z R^2 (z - z^(2/3)) / ((z-1) B)
R: initial silicon radius, a: core radius, b: outer oxide radius,
X = 1-(a/R)^3: converted fraction, z: oxide volume per silicon volume,
B = 2 D Cs/N: parabolic constant for oxide thickness (D diffusivity,
Cs oxidant solubility, N oxidant molecules built into unit oxide volume),
A = 2 D/k: linear-parabolic length for interface reaction constant k.
The law is tested against a transient moving-boundary diffusion solution
and against quadrature of the diffusion resistance.
Example units: micrometre and hour; viscosity in Pa s.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.constants import k as k_B, e as q_e, zero_Celsius


def outer_radius(a, R, z):
    return (a**3 + z * (R**3 - a**3)) ** (1 / 3)


def law_time(X, R, B, z):
    bracket = z - (z - 1) * (1 - X) ** (2 / 3) - (1 + (z - 1) * X) ** (2 / 3)
    return z * R**2 * bracket / ((z - 1) * B)


def full_time(R, B, z):
    return z * R**2 * (z - z ** (2 / 3)) / ((z - 1) * B)


def direct_time(a_low, a_high, R, B, z, A=0.0, swelling=True):
    """Time for the core to shrink, from numerically integrated resistance."""
    def time_per_length(a):
        b = outer_radius(a, R, z) if swelling else R
        # integral of dr/r^2 from a to b, with r = a exp(s)
        shell = quad(lambda s: np.exp(-s) / a, 0, np.log(b / a),
                     epsabs=1e-12, epsrel=1e-11)[0]
        return 2 * z * a**2 * (shell + A / (2 * a**2)) / B
    return quad(time_per_length, a_low, a_high, epsabs=1e-13, epsrel=1e-9)[0]


def transient_time(eps, z, a_start, a_end, n=20):
    """Full diffusion-advection problem, R = D = 1, eps = Cs/N.
    Returns eps*time for the core to go from a_start to a_end."""
    j = np.arange(n + 1)
    x = np.cos(np.pi * j / n)
    w = (-1.0) ** j
    w[0] *= 2
    w[-1] *= 2
    diff = np.outer(w, 1 / w) / (x[:, None] - x[None, :] + np.eye(n + 1))
    diff -= np.diag(diff.sum(axis=1))
    diff *= 2                       # derivative on the unit interval
    xi = (x + 1) / 2                # 1 at the outer surface, 0 at the core

    def rhs(s, y):
        a = y[-1]
        b = outer_radius(a, 1.0, z)
        c = np.concatenate(([1.0], y[:-1], [0.0]))
        r = a + xi * (b - a)
        grad = diff @ c / (b - a)
        laplacian = diff @ grad / (b - a) + 2 * grad / r
        speed = grad[-1] / z
        oxide_velocity = (z - 1) * a**2 * speed / r**2
        grid_velocity = -(1 - xi) * speed + xi * oxide_velocity[0]
        dc = laplacian / eps - (oxide_velocity - grid_velocity) * grad
        return np.append(dc[1:-1], -speed)

    def reached(s, y):
        return y[-1] - a_end
    reached.terminal = True
    start = np.append(xi[1:-1], a_start)
    sol = solve_ivp(rhs, (0, 5), start, method="Radau", events=reached,
                    rtol=1e-7, atol=1e-9)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


# ---------- example inputs: rough values, dry oxygen ----------
R = 2.0                 # um
z = 2.25
B = 0.05                # um^2/h
A = 0.04                # um
T = 1200 + zero_Celsius
eta = 1e12              # Pa s, oxide viscosity
V_reaction = 0.013e-27  # m^3, activation volume of interface reaction
V_diffusion = 0.075e-27  # m^3, activation volume of diffusion
solubility, built_in = 5e16, 2.2e22   # oxidant molecules per cm^3
E_B = 1.2               # eV, activation energy of B
initial_film = 0.025    # um, oxide grown in the fast initial stage
kT = k_B * T
hour = 3600.0
tau = full_time(R, B, z)

# ---------- test: transient problem approaches the law ----------
a0, a1 = 0.9, 0.3
law_interval = law_time(1 - a1**3, 1, 2, z) - law_time(1 - a0**3, 1, 2, z)
errors = {}
for eps in (1e-2, 1e-3):
    errors[eps] = transient_time(eps, z, a0, a1) / law_interval - 1
assert abs(errors[1e-3]) < 3e-3
assert abs(errors[1e-3]) < 0.2 * abs(errors[1e-2])

# ---------- tests: integrated law, complete time, limits ----------
quad_error = 0.0
for z_test in (1.3, z, 3.0):
    for X in (0.1, 0.5, 0.95):
        a = R * (1 - X) ** (1 / 3)
        direct = direct_time(a, R, R, B, z_test)
        quad_error = max(quad_error,
                         abs(law_time(X, R, B, z_test) / direct - 1))
    direct = direct_time(0, R, R, B, z_test)
    quad_error = max(quad_error, abs(full_time(R, B, z_test) / direct - 1))
assert quad_error < 1e-7

a_thin = R * (1 - 1e-4)
x_thin = outer_radius(a_thin, R, z) - a_thin
planar_ratio = x_thin**2 / (B * direct_time(a_thin, R, R, B, z))
assert abs(planar_ratio - 1) < 1e-3

for X in (0.3, 0.8):
    ginstling = R**2 / B * (1 - 2 * X / 3 - (1 - X) ** (2 / 3))
    a = R * (1 - X) ** (1 / 3)
    assert abs(direct_time(a, R, R, B, 1.0) / ginstling - 1) < 1e-7
    assert abs(law_time(X, R, B, 1 + 1e-5) / ginstling - 1) < 1e-4
assert abs(full_time(R, B, 1 + 1e-5) / (R**2 / (3 * B)) - 1) < 1e-4

a_last = 1e-3 * R
last_ratio = direct_time(0, a_last, R, B, z) / (z * a_last**2 / B)
assert abs(last_ratio - 1) < 1e-3

# ---------- test: added time of a finite interface reaction ----------
reaction_delay = z * A * R / B
added = direct_time(0, R, R, B, z, A) - direct_time(0, R, R, B, z)
assert abs(added / reaction_delay - 1) < 1e-6

# ---------- viscous stress ----------
def core_pressure(a, speed, viscosity):
    b = outer_radius(a, R, z)
    return 4 * viscosity * (z - 1) * speed * (1 - (a / b) ** 3) / a / hour


def oxide_tension(a, speed, viscosity):
    b = outer_radius(a, R, z)
    return 4 * viscosity * (z - 1) * speed * a**2 / b**3 / hour


def diffusion_limited_pressure(a, viscosity):
    ratio = a / outer_radius(a, R, z)
    return (2 * viscosity * (z - 1) * B * (1 + ratio + ratio**2)
            / (z * a**2) / hour)


a = 0.6 * R
b = outer_radius(a, R, z)
step = 1e-4 * R
X_of = lambda radius: 1 - (radius / R) ** 3
speed = 2 * step / (law_time(X_of(a - step), R, B, z)
                    - law_time(X_of(a + step), R, B, z))
velocity = lambda r: (z - 1) * a**2 * speed / r**2


def stress_difference(r):           # radial minus tangential stress
    slope = (velocity(r + step) - velocity(r - step)) / (2 * step)
    return 2 * eta * (slope - velocity(r) / r) / hour


def radial_stress(r):               # equilibrium with a free outer surface
    return quad(lambda s: 2 * stress_difference(s) / s, r, b)[0]


assert abs(-radial_stress(a) / core_pressure(a, speed, eta) - 1) < 1e-5
assert abs(-radial_stress(a) / diffusion_limited_pressure(a, eta) - 1) < 1e-5
for r in (a, (a + b) / 2, b):
    mean = radial_stress(r) - 2 * stress_difference(r) / 3
    assert abs(mean / oxide_tension(a, speed, eta) - 1) < 1e-5

tension_gain = 4 * eta * V_diffusion * np.log(z) / (3 * kT) / hour


def gain_density(a):
    speed = B / (2 * z * (a - a**2 / outer_radius(a, R, z)))
    return oxide_tension(a, speed, eta) * V_diffusion / kT / speed


assert abs(quad(gain_density, 0, R)[0] / tension_gain - 1) < 1e-7


def free_speed(a):
    return B / (2 * z * (a - a**2 / outer_radius(a, R, z) + A / 2))


def stressed_speed(a, viscosity):
    """Speed when core pressure P slows the reaction by exp(-P V/kT)."""
    diffusion_length = a - a**2 / outer_radius(a, R, z)

    def balance(u):
        exponent = core_pressure(a, u, viscosity) * V_reaction / kT
        return (exponent + np.log(A / 2)
                - np.log(B / (2 * z * u) - diffusion_length))
    top = free_speed(a) * (1 + 1e-9)
    return brentq(balance, 1e-12 * top, top, xtol=1e-15, rtol=1e-14)


def stress_delay(viscosity, a_low):
    def density(log_a):
        a = np.exp(log_a)
        return a * (1 / stressed_speed(a, viscosity) - 1 / free_speed(a))
    return quad(density, np.log(a_low), np.log(R), epsabs=1e-8,
                epsrel=1e-6, limit=100)[0]


weak_viscosity = 1e9
weak = quad(lambda a: z * A / B * core_pressure(a, free_speed(a),
            weak_viscosity) * V_reaction / kT, 0.1, R)[0]
assert abs(stress_delay(weak_viscosity, 0.1) / weak - 1) < 1e-2

# ---------- printed example ----------
print("Inputs (rough values, dry O2, 760 Torr)")
print(f"temperature = {T - zero_Celsius:.0f} C, kT = {kT/q_e:.4f} eV")
print(f"R = {R:.1f} um, z = {z:.2f}, B = {B:.3f} um^2/h, A = {A:.3f} um")
print(f"viscosity = {eta:.1e} Pa s")
print(f"activation volume, reaction = {V_reaction*1e27:.3f} nm^3")
print(f"activation volume, diffusion = {V_diffusion*1e27:.3f} nm^3")
print(f"Cs = {solubility:.1e} cm^-3, N = {built_in:.1e} cm^-3")
print("Conversion: X, core a (um), outer b (um), time (h), t/tau")
for X in (0.10, 0.25, 0.50, 0.75, 0.90, 0.99, 1.00):
    a = R * (1 - X) ** (1 / 3)
    t = law_time(X, R, B, z)
    print(f"{X:.2f}  {a:.4f}  {outer_radius(a, R, z):.4f}"
          f"  {t:.3f}  {t/tau:.4f}")
X_day = brentq(lambda X: law_time(X, R, B, z) - 24, 0, 1)
print(f"X after 24 h = {X_day:.4f}")
print(f"tau = {tau:.3f} h = {tau/24:.3f} days")
print(f"tau B/R^2 = {tau*B/R**2:.5f}")
fixed = direct_time(0, R, R, B, z, swelling=False)
print(f"tau with outer radius held at R = {fixed:.3f} h")
print(f"plate of half-thickness R, both faces = {(z*R)**2/B:.1f} h")
print("Neglected effects")
print(f"interface reaction adds {reaction_delay:.3f} h"
      f" = {100*reaction_delay/tau:.2f} % of tau")
for viscosity in (eta, 10 * eta):
    print(f"stress on reaction, viscosity {viscosity:.0e} Pa s, to 1 nm core:"
          f" adds {stress_delay(viscosity, 1e-3):.3f} h")
print(f"tension on diffusion (first order) removes {tension_gain:.3f} h")
for a in (R, 0.5 * R, 0.1 * R):
    print(f"diffusion-limited core pressure at a = {a:.1f} um:"
          f" {diffusion_limited_pressure(a, eta)/1e6:.1f} MPa")
print(f"fast initial film {initial_film*1e3:.0f} nm, parabolic term only:"
      f" {initial_film**2/B:.4f} h")
ratio = solubility / built_in
print(f"Cs/N = {ratio:.2e}; D = B N/(2 Cs) = {B/(2*ratio)/hour:.2f} um^2/s")
print(f"storage and advection: relative time shift in tested interval"
      f" {errors[1e-3]/1e-3*ratio:.1e}")
shift = np.exp(E_B * q_e / k_B * (1 / T - 1 / (T + 10))) - 1
print(f"10 K hotter, activation energy {E_B:.1f} eV:"
      f" B rises {100*shift:.1f} %")
print("Tests")
print(f"transient minus law, Cs/N = 0.01: {100*errors[1e-2]:.4f} %")
print(f"transient minus law, Cs/N = 0.001: {100*errors[1e-3]:.4f} %")
print(f"largest relative error, law against quadrature: {quad_error:.1e}")
print(f"thin film x^2/(B t) = {planar_ratio:.6f}")
print(f"last stage B(tau-t)/(z a^2) at a = 0.001 R: {last_ratio:.6f}")
print("all good")
```

Output:

```
Inputs (rough values, dry O2, 760 Torr)
temperature = 1200 C, kT = 0.1269 eV
R = 2.0 um, z = 2.25, B = 0.050 um^2/h, A = 0.040 um
viscosity = 1.0e+12 Pa s
activation volume, reaction = 0.013 nm^3
activation volume, diffusion = 0.075 nm^3
Cs = 5.0e+16 cm^-3, N = 2.2e+22 cm^-3
Conversion: X, core a (um), outer b (um), time (h), t/tau
0.10  1.9310  2.0801  0.446  0.0058
0.25  1.8171  2.1898  2.792  0.0364
0.50  1.5874  2.3513  11.571  0.1508
0.75  1.2599  2.4933  28.769  0.3749
0.90  0.9283  2.5713  47.207  0.6151
0.99  0.4309  2.6159  69.303  0.9031
1.00  0.0000  2.6207  76.742  1.0000
X after 24 h = 0.6954
tau = 76.742 h = 3.198 days
tau B/R^2 = 0.95927
tau with outer radius held at R = 60.000 h
plate of half-thickness R, both faces = 405.0 h
Neglected effects
interface reaction adds 3.600 h = 4.69 % of tau
stress on reaction, viscosity 1e+12 Pa s, to 1 nm core: adds 1.404 h
stress on reaction, viscosity 1e+13 Pa s, to 1 nm core: adds 11.445 h
tension on diffusion (first order) removes 1.108 h
diffusion-limited core pressure at a = 2.0 um: 11.6 MPa
diffusion-limited core pressure at a = 1.0 um: 23.8 MPa
diffusion-limited core pressure at a = 0.2 um: 417.5 MPa
fast initial film 25 nm, parabolic term only: 0.0125 h
Cs/N = 2.27e-06; D = B N/(2 Cs) = 3.06 um^2/s
storage and advection: relative time shift in tested interval 1.4e-06
10 K hotter, activation energy 1.2 eV: B rises 6.6 %
Tests
transient minus law, Cs/N = 0.01: 0.5959 %
transient minus law, Cs/N = 0.001: 0.0598 %
largest relative error, law against quadrature: 3.6e-13
thin film x^2/(B t) = 0.999983
last stage B(tau-t)/(z a^2) at a = 0.001 R: 0.999491
all good
```
